# Oscillator strengths from the second subband of an infinite well

## Problem

An electron in a semiconductor quantum well has the same effective mass $m$ everywhere. It moves along the growth axis between impenetrable walls at $z=0$ and $z=L$, and light is polarised along $z$. The effective-mass oscillator strength from subband $n$ to subband $k$ is defined with a sign:

$$f(n\to k)=\frac{2m}{\hbar^2}\,(E_k-E_n)\,|z_{kn}|^2,\qquad z_{kn}=\int_0^L\psi_k\,z\,\psi_n\,dz .$$

It is positive for an upward transition and negative for a downward one.

(a) Calculate $f(2\to3)$.

(b) Prove that $\sum_k f(n\to k)=1$ for every initial subband $n$.

(c) List the leading terms of this sum for $n=2$ and reconcile them with the result of (a).

(d) Evaluate the energies, wavelengths and dipole lengths for $L=15$ nm and $m=0.067\,m_0$, where $m_0$ is the free-electron mass. Judge how far the result carries over to a real well.

## Hints

1. Turn the product of two sines into a difference of cosines before integrating. Only an odd difference $k-n$ gives a nonzero off-diagonal dipole.
2. For (b), treat $\phi=z\psi_n$ as a wavefunction. It vanishes at both walls, so the Hamiltonian may act on it and it can be expanded in the eigenstates.
3. For (c), ask which initial subband has no level below it.

## Solution

### (a) The strength of the transition 2→3

The states that vanish at both walls, and their energies, are

$$\psi_n=\sqrt{\frac2L}\,\sin\frac{n\pi z}{L},\qquad E_n=\frac{\hbar^2\pi^2n^2}{2mL^2}=n^2E_1 .$$

With $2\sin a\sin b=\cos(a-b)-\cos(a+b)$, the dipole becomes

$$z_{kn}=\frac1L\int_0^L z\left[\cos\frac{(k-n)\pi z}{L}-\cos\frac{(k+n)\pi z}{L}\right]dz .$$

For a nonzero integer $p$, integration by parts gives

$$\int_0^L z\cos\frac{p\pi z}{L}\,dz=\left[\frac{zL}{p\pi}\sin\frac{p\pi z}{L}\right]_0^L-\frac{L}{p\pi}\int_0^L\sin\frac{p\pi z}{L}\,dz=\frac{L^2}{p^2\pi^2}\left[(-1)^p-1\right].$$

The boundary term is zero because $\sin p\pi=0$. The result vanishes for even $p$ and equals $-2L^2/(p^2\pi^2)$ for odd $p$. Since $k-n$ and $k+n$ are both even or both odd, the dipole for $k\neq n$ vanishes when $k-n$ is even. When it is odd,

$$z_{kn}=-\frac{2L}{\pi^2}\left[\frac1{(k-n)^2}-\frac1{(k+n)^2}\right]=-\frac{8L\,nk}{\pi^2(k^2-n^2)^2},$$

because $(k+n)^2-(k-n)^2=4nk$. The overall sign depends on the chosen signs of the wavefunctions and disappears on squaring.

Inserting this and $E_k-E_n=\hbar^2\pi^2(k^2-n^2)/(2mL^2)$ into the definition gives

$$f(n\to k)=\frac{\pi^2(k^2-n^2)}{L^2}\,\frac{64L^2n^2k^2}{\pi^4(k^2-n^2)^4}=\frac{64\,n^2k^2}{\pi^2(k^2-n^2)^3}.$$

Width and mass have cancelled: a wider well has longer dipoles but smaller gaps. For $n=2$, $k=3$,

$$f(2\to3)=\frac{64\cdot4\cdot9}{125\,\pi^2}=\frac{2304}{125\,\pi^2}=1.87 .$$

For comparison, $f(1\to2)=256/(27\pi^2)=0.961$. The ratio of the two strengths is the gap ratio $5/3$ times the squared-dipole ratio $1.166$, which gives $1.944$. Most of the increase therefore comes from the larger gap.

### (b) The sum rule

Let $\phi=z\psi_n$. Inside the well $H=-(\hbar^2/2m)\,d^2/dz^2$, and two integrations by parts give

$$\int_0^L\psi_k\phi''\,dz=\left[\psi_k\phi'-\psi_k'\phi\right]_0^L+\int_0^L\psi_k''\phi\,dz .$$

The bracket is zero because $\psi_k$ and $\phi$ both vanish at the walls. Hence $\langle\psi_k|H\phi\rangle=E_k\langle\psi_k|\phi\rangle=E_kz_{kn}$. The eigenstates are complete, so

$$\sum_k(E_k-E_n)|z_{kn}|^2=\sum_k\langle\phi|\psi_k\rangle\langle\psi_k|(H-E_n)\phi\rangle=\langle\phi|(H-E_n)\phi\rangle .$$

Since $(z\psi_n)''=2\psi_n'+z\psi_n''$ and $H\psi_n=E_n\psi_n$, the terms proportional to $z$ cancel:

$$(H-E_n)(z\psi_n)=-\frac{\hbar^2}{m}\psi_n' .$$

Using $\psi_n\psi_n'=\tfrac12(\psi_n^2)'$ and one more integration by parts,

$$\langle\phi|(H-E_n)\phi\rangle=-\frac{\hbar^2}{2m}\int_0^L z\,(\psi_n^2)'\,dz=-\frac{\hbar^2}{2m}\left(\left[z\psi_n^2\right]_0^L-\int_0^L\psi_n^2\,dz\right)=\frac{\hbar^2}{2m}.$$

Multiplication by $2m/\hbar^2$ gives $\sum_kf(n\to k)=1$.

The value 1 belongs to the definition with $m$. If the prefactor contains $m_0$ instead, every strength is multiplied by $m_0/m$. For $m=0.067\,m_0$ the 2→3 strength is then 27.87 and the sum is 14.93; their ratio is still 1.87.

### (c) Reconciling the two results

The sum rule limits the total, not each term. From subband 2 there is one downward transition, for which $k^2-n^2=-3$:

$$f(2\to1)=\frac{64\cdot4\cdot1}{(-27)\,\pi^2}=-\frac{256}{27\pi^2}=-0.961 .$$

The sum builds up as follows:

- 2→1 and 2→3 together: $-0.9607+1.8676=0.9069$.
- Adding $f(2\to5)=0.0700$: $0.9769$.
- Adding $f(2\to7)=0.0139$: $0.9908$.
- The remaining terms, $k=9,11,\dots$, are positive, fall off as $256/(\pi^2k^4)$ for large $k$, and bring the total to 1.

The negative term thus accounts for the excess above 1, but the pair 2→1 and 2→3 alone falls short of 1 by 0.093. The higher subbands supply that part. Put differently, all upward strengths from subband 2 must add up to $1+0.961=1.961$, and the transition to subband 3 takes 95% of this. From the ground subband all terms are positive or zero, so there no single strength can exceed 1.

A sudden push shows what the negative sign means. It multiplies $\psi_2$ by $e^{iqz}$, which adds momentum $\hbar q$. Because $\psi_2$ is real, the mean energy afterwards is

$$\frac{\hbar^2}{2m}\int_0^L|\psi_2'+iq\psi_2|^2dz=\frac{\hbar^2}{2m}\int_0^L\left(\psi_2'^2+q^2\psi_2^2\right)dz=E_2+\frac{\hbar^2q^2}{2m}.$$

The gain is that of a free particle of mass $m$ starting at rest. For small $q$, $e^{iqz}\approx1+iqz$, so level $k\neq2$ is reached with probability $q^2|z_{k2}|^2$. Its share of the energy gain is

$$\frac{q^2|z_{k2}|^2(E_k-E_2)}{\hbar^2q^2/2m}=f(2\to k).$$

An electron knocked down to level 1 gives up energy, and the upward transitions must make up for this loss. A numerical push with $qL=0.02$ gives shares of $-0.9607$ through level 1 and $1.8675$ through level 3.

Light follows the same account. At a given field amplitude the transition rate is proportional to $|z_{kn}|^2$, and each event exchanges the energy $|E_k-E_n|$. The power absorbed in a line, integrated over its width, is therefore proportional to $f$. An electron in subband 2 absorbs at the 2→3 line and amplifies at the 2→1 line.

### (d) A 15 nm well

With $\hbar^2/2m_0=0.0381$ eV nm²,

$$E_1=\frac{\pi^2\times0.0381}{0.067\times15^2}\ \text{eV}=24.94\ \text{meV}.$$

The gaps are $E_2-E_1=3E_1=74.8$ meV and $E_3-E_2=5E_1=124.7$ meV, corresponding to wavelengths of 16.6 µm and 9.9 µm. The dipole lengths are

$$|z_{21}|=\frac{16L}{9\pi^2}=2.70\ \text{nm},\qquad |z_{32}|=\frac{48L}{25\pi^2}=2.92\ \text{nm}.$$

**Comparison with a real well.** The mass is a rough typical value for GaAs. Of the effects considered here, the impenetrable wall causes the largest error in the energies. With AlGaAs-like barriers of 0.30 eV and barrier mass $0.095\,m_0$ (rough values), at the same well width, level 3 has about 10% of its probability in the barriers. The 2–3 gap falls from 124.7 to 82.3 meV, a drop of 34%, whereas $f(2\to3)$ changes by only 1%, to 1.89. Replacing the hard walls by these barriers therefore alters the wavelength far more than the strength. This need not hold for every correction, as the nonparabolicity estimate below suggests.

The sum from subband 2 becomes 0.988, because the mass now depends on position. To see this, write $\langle\phi|H-E_n|\phi\rangle$ for $\phi=z\psi_n$ in its energy form, and subtract the eigenvalue equation multiplied by $z^2\psi_n$ and integrated:

$$\int\frac{\hbar^2}{2m(z)}\left[(\psi_n+z\psi_n')^2-\psi_n'(2z\psi_n+z^2\psi_n')\right]dz=\int\frac{\hbar^2}{2m(z)}\psi_n^2\,dz .$$

The potential has dropped out. If $f$ is defined with the well mass $m_w$, the sum is the mean of $m_w/m(z)$ in the initial state. Its computed value is also 0.988.

Other effects were estimated separately, each with the remaining settings held fixed:

- **Electric field.** A field of 50 kV/cm drops 75 meV across the hard-wall well. It changes $f(2\to3)$ to 1.84 and $f(2\to1)$ to $-0.94$, and it weakly allows 2→4, with strength 0.003. The sum stays 1, since a potential cancels in the proof of (b).
- **Nonparabolicity.** A two-band estimate with a gap of 1.42 eV lowers the hard-wall 2–3 spacing to about 104 meV. Since $f$ contains the gap as a factor, an unchanged dipole length would mean that $f(2\to3)$ falls by the same 17%. The value 1.87 therefore belongs to the parabolic model. The 17% refers to hard-wall energies. With the finite barriers above the levels lie lower, and a two-band model reduces the gap by about 9%, to 75 meV, and $f(2\to3)$ by about 13%, to about 1.65.
- **Electron interaction.** With $10^{11}$ cm⁻² electrons, all in subband 2, the depolarisation shift of the 2–3 line is about 1 meV. Exchange-correlation corrections are of the same size and partly of opposite sign, so this number gives the scale of the interaction effect, not the net shift.
- **Temperature.** With the hard-wall gap, the Boltzmann ratio of the populations of subbands 2 and 1 at 300 K is 0.055. Finite barriers reduce the gap and so raise this ratio. In thermal equilibrium subband 2 still holds fewer electrons than subband 1, which weakens the 2→3 line. Electrical injection into subband 2 or optical pumping from subband 1 can strengthen it.

Further values are in the numerical output.

## Variation 1: starting from subband 3

*An electron is in the upper level of a 3→2 laser transition. What are its main strengths?*

Exchanging initial and final states reverses the energy difference and leaves $|z_{kn}|^2$ unchanged, so $f(3\to2)=-f(2\to3)=-1.868$. The nearest upward transition has

$$f(3\to4)=\frac{64\cdot9\cdot16}{343\,\pi^2}=2.722 .$$

These two add up to 0.855. The only other level below, $k=1$, has the same parity and contributes nothing, so transitions to $k=6,8,\dots$ supply the missing 0.145.

With populations $N_2$ and $N_3$, the net absorption at the 2–3 line is proportional to

$$N_2f(2\to3)+N_3f(3\to2)=(N_2-N_3)\,f(2\to3).$$

With the same mass in both subbands, as assumed here, and transitions that conserve the in-plane momentum, amplification requires $N_3>N_2$. In real wells, scattering-assisted transitions can give weak gain just below the line centre without this inversion (Bloch gain). If nonparabolicity gives them different in-plane masses, the transition energy varies with the in-plane motion, and weak gain can appear on the low-energy side of the line even when $N_3$ is slightly below $N_2$. The same electrons in subband 3 can absorb strongly at the 3→4 energy, $7E_1$ in this model, which is well separated from the laser line at $5E_1$.

## Variation 2: highly excited subbands

*How does the sum remain 1 when $n$ is large?*

Let $k=n+d$ with $d$ odd, and let $s=n+d/2$. Then $k^2-n^2=2sd$ and $nk=s^2-d^2/4$, so

$$f(n\to n+d)=\frac{8s}{\pi^2d^3}\left(1-\frac{d^2}{4s^2}\right)^2 .$$

For fixed $d$ and large $n$ the bracket tends to 1, with a correction to $f$ that vanishes as $1/n$. The nearest upward strength grows as $8n/\pi^2$, without limit. Adding the downward partner, for which $d$ is replaced by $-d$, gives

$$f(n\to n+d)+f(n\to n-d)\to\frac{8}{\pi^2d^3}\left[\left(n+\frac d2\right)-\left(n-\frac d2\right)\right]=\frac{8}{\pi^2d^2}.$$

The growing parts cancel in each pair. Since $\sum_{d=1,3,5,\dots}1/d^2=\pi^2/8$, the limiting pair values add up to 1. The nearest pair alone contributes $8/\pi^2\approx0.81$, compared with 0.907 for $n=2$.

## Values computed for the example and the checks

```
Well width: 15.0 nm; mass: 0.067 m0
Hard-wall E1: 24.94 meV
Hard-wall E2: 99.78 meV
Hard-wall E3: 224.50 meV
Gap E2-E1: 74.83 meV; wavelength: 16.57 um
Gap E3-E2: 124.72 meV; wavelength: 9.94 um
Dipole |z21|: 2.7019 nm; |z32|: 2.9181 nm
Gap ratio (3-2)/(2-1): 1.6667
Squared-dipole ratio (3-2)/(2-1): 1.1664
Strength ratio f(2->3)/f(1->2): 1.9440
f(1->2): 0.9607
f(2->1): -0.9607
f(2->3): 1.8676
f(2->5): 0.0700; f(2->7): 0.0139
Sum f(2->1)+f(2->3): 0.9069
Sum after adding f(2->5): 0.9769
Sum of all terms from 2 (k to 20001): 1.000000
All upward terms beyond 3: 0.0931
Grid diagonalization f(2->3): 1.8675
Same for 8 nm, 0.043 m0: 1.8675
Free-mass convention f(2->3): 27.87; sum: 14.93
f(3->2): -1.8676; f(3->4): 2.7224
Weak push qL=0.02, energy share via 1: -0.9607
Weak push qL=0.02, energy share via 3: 1.8675
Energy gain / free recoil, qL=0.02: 0.9999
Energy gain / free recoil, qL=2: 0.9999
Barrier: 0.30 eV; barrier mass: 0.095 m0
Finite-barrier E3-E2: 82.3 meV
Finite-barrier f(2->1): -0.963
Finite-barrier f(2->3): 1.887
Finite-barrier sum from 2: 0.9877
Mean of m_well/m(z) in state 2: 0.9878
Probability of level 3 in barriers: 9.8 %
Field: 50 kV/cm; drop: 75.0 meV
Tilted-well E3-E2: 124.5 meV
Tilted-well f(2->1): -0.938
Tilted-well f(2->3): 1.843
Tilted-well f(2->4): 0.0034
Tilted-well sum from 2: 0.9999
Band gap for nonparabolicity: 1.42 eV
Nonparabolic E3-E2: 103.5 meV
Sheet density: 1.0e+11 cm^-2; permittivity: 12.9
Depolarisation shift of 2-3 line: 1.10 meV
Rough field-escape time of level 3: 3.1e+05 ps
Thermal ratio N2/N1 at 300 K: 0.0553
```
